# Reading a hafnium 4f photoemission doublet: spin-orbit constant and line areas: test program

```python
"""Spin-orbit doublet of a filled 4f shell in photoemission.

Result under test: for h = zeta l.s (l and s in units of hbar), removing one
electron from a filled shell gives two lines with separation
(l + 1/2) zeta and ideal area ratio (l + 1) : l.
For 4f: zeta = 2 separation / 7 and area ratio 4 : 3.
B denotes binding energy; j = 7/2 and 5/2 label the hole left behind.
The ratio assumes equal radial amplitudes and no detection of electron spin.
"""
from math import factorial, pi, sqrt
import numpy as np
from scipy.constants import physical_constants, fine_structure
from scipy.special import lpmv

HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def angular_momentum(j):
    """Cartesian matrices, with magnetic quantum number ascending."""
    m = np.arange(-j, j + 0.5)
    raising = np.diag(np.sqrt(j * (j + 1) - m[:-1] * (m[:-1] + 1)), -1)
    return ((raising + raising.T) / 2,
            (raising - raising.T) / (2j), np.diag(m))


def spin_orbit_matrix(l):
    return sum(np.kron(a, b) for a, b in
               zip(angular_momentum(l), angular_momentum(0.5)))


def level_projectors(l):
    """Projectors from numerical eigenvectors: lower j, then higher j."""
    values, vectors = np.linalg.eigh(spin_orbit_matrix(l))
    lower, upper = vectors[:, values < 0], vectors[:, values > 0]
    return values, lower @ lower.conj().T, upper @ upper.conj().T


# Angular algebra for p, d and f shells, from diagonalization.
for l in (1, 2, 3):
    values, p_low, p_high = level_projectors(l)
    assert np.sum(values < 0) == 2 * l
    assert np.sum(values > 0) == 2 * l + 2
    assert abs(values[-1] - values[0] - (l + 0.5)) < 1e-12
    for projector, weight in ((p_low, 2 * l), (p_high, 2 * l + 2)):
        blocks = projector.reshape(2 * l + 1, 2, 2 * l + 1, 2)
        spin_trace = np.einsum("asbs->ab", blocks)
        expected = weight / (2 * l + 1) * np.eye(2 * l + 1)
        assert np.allclose(spin_trace, expected, atol=1e-12)

separation = 1.7
reading_error = 0.05
zeta = 2 * separation / 7
ls = spin_orbit_matrix(3)
ls_values, p52, p72 = level_projectors(3)

# Spherical harmonics on an angular quadrature grid.
nodes, node_weights = np.polynomial.legendre.leggauss(12)
azimuths = np.arange(24) * 2 * pi / 24
cosine = np.repeat(nodes, 24)
azimuth = np.tile(azimuths, 12)
weights = np.repeat(node_weights, 24) * 2 * pi / 24


def harmonic(l, m, x, phi):
    a = abs(m)
    norm = sqrt((2 * l + 1) / (4 * pi) * factorial(l - a) / factorial(l + a))
    y = norm * lpmv(a, l, x) * np.exp(1j * a * phi)
    return (-1) ** a * np.conj(y) if m < 0 else y


def harmonics(l, x, phi):
    return np.array([harmonic(l, m, x, phi) for m in range(-l, l + 1)])


f_orbitals = harmonics(3, cosine, azimuth)
overlap = (f_orbitals.conj() * weights) @ f_orbitals.T
assert np.allclose(overlap, np.eye(7), atol=1e-12)

# Coulomb integrals within the shell; assumed Slater integrals in eV.
slater = {0: 20.0, 2: 10.0, 4: 6.0, 6: 4.0}
orbital_coulomb = np.zeros((7, 7, 7, 7), dtype=complex)
for k, strength in slater.items():
    for y in harmonics(k, cosine, azimuth):
        matrix = (f_orbitals.conj() * (weights * y)) @ f_orbitals.T
        orbital_coulomb += (strength * 4 * pi / (2 * k + 1)
                            * np.einsum("ac,bd->abcd",
                                        matrix.conj().T, matrix))
coulomb = np.einsum("abcd,st,uv->asbuctdv", orbital_coulomb,
                    np.eye(2), np.eye(2)).reshape(14, 14, 14, 14)


def toggle(bits, orbital, must_be_filled):
    """Apply a fermion operator; return its sign and the new state."""
    if bool((bits >> orbital) & 1) != must_be_filled:
        return 0, bits
    below = bin(bits & ((1 << orbital) - 1)).count("1")
    return (-1) ** below, bits ^ (1 << orbital)


def many_electron_hamiltonian(basis, one_body, two_body):
    index = {state: i for i, state in enumerate(basis)}
    result = np.zeros((len(basis), len(basis)), dtype=complex)
    for column, ket in enumerate(basis):
        for r in range(14):
            sign_r, after_r = toggle(ket, r, True)
            if not sign_r:
                continue
            for p in range(14):
                sign_p, final = toggle(after_r, p, False)
                if sign_p:
                    result[index[final], column] += (
                        sign_r * sign_p * one_body[p, r])
            for s in range(14):
                sign_s, after_s = toggle(after_r, s, True)
                if not sign_s:
                    continue
                for q in range(14):
                    sign_q, after_q = toggle(after_s, q, False)
                    if not sign_q:
                        continue
                    for p in range(14):
                        sign_p, final = toggle(after_q, p, False)
                        if sign_p:
                            sign = sign_r * sign_s * sign_q * sign_p
                            result[index[final], column] += (
                                0.5 * sign * two_body[p, q, r, s])
    return result


full = (1 << 14) - 1
one_hole = [full ^ (1 << p) for p in range(14)]


def removal_energies(two_body):
    filled = many_electron_hamiltonian([full], zeta * ls, two_body)[0, 0].real
    ion = many_electron_hamiltonian(one_hole, zeta * ls, two_body)
    assert np.allclose(ion, ion.conj().T, atol=1e-9)
    return np.linalg.eigvalsh(ion) - filled


bare = removal_energies(np.zeros_like(coulomb))
repelling = removal_energies(coulomb)
assert np.allclose(bare, np.sort(-zeta * ls_values), atol=1e-10)
assert np.ptp(repelling - bare) < 1e-8
assert abs((repelling - bare).mean()) > 1.0
assert np.ptp(repelling[:8]) < 1e-8 and np.ptp(repelling[8:]) < 1e-8
many_electron_separation = repelling[8:].mean() - repelling[:8].mean()
assert abs(many_electron_separation - separation) < 1e-8

# Dipole emission to d and g waves; one amplitude per outgoing wave.
sine = np.sqrt(1 - cosine ** 2)
unit_vector = np.array([sine * np.cos(azimuth), sine * np.sin(azimuth),
                        cosine])


def dipole_matrix(l_final, polarization):
    final = harmonics(l_final, cosine, azimuth)
    field = np.asarray(polarization) @ unit_vector
    return (final.conj() * (weights * field)) @ f_orbitals.T


def line_ratio(orbital_operator, spin_operator):
    operator = np.kron(orbital_operator, spin_operator)
    return (np.trace(p72 @ operator) / np.trace(p52 @ operator)).real


rng = np.random.default_rng(4)
direction_ratios = []
for trial in range(12):
    polarization = rng.normal(size=3) + 1j * rng.normal(size=3)
    polarization /= np.linalg.norm(polarization)
    x, phi = rng.uniform(-1, 1), rng.uniform(0, 2 * pi)
    amplitude = np.zeros(7, dtype=complex)
    for l_final in (2, 4):
        radial = rng.normal() + 1j * rng.normal()
        amplitude += radial * (harmonics(l_final, x, phi)
                               @ dipole_matrix(l_final, polarization))
    emission = np.outer(amplitude.conj(), amplitude)
    direction_ratios.append(line_ratio(emission, np.eye(2)))
assert np.allclose(direction_ratios, 4 / 3, atol=1e-9)

# Spin detection with circular light must break the statistical ratio.
circular = np.array([1, 1j, 0]) / sqrt(2)
radial_d, radial_g = 0.3, 1.0
d_wave = radial_d * dipole_matrix(2, circular)
g_wave = radial_g * dipole_matrix(4, circular)
total_emission = d_wave.conj().T @ d_wave + g_wave.conj().T @ g_wave
ratio_unresolved = line_ratio(total_emission, np.eye(2))
ratio_down = line_ratio(total_emission, np.diag([1, 0]))
ratio_up = line_ratio(total_emission, np.diag([0, 1]))
assert abs(ratio_unresolved - 4 / 3) < 1e-10
assert abs(ratio_up - 4 / 3) > 0.05 and abs(ratio_down - 4 / 3) > 0.05


# Raw maxima of two overlapping Gaussian lines with areas 4 : 3.
def raw_maxima(width):
    sigma = width / (2 * sqrt(2 * np.log(2)))
    energy = np.linspace(-1.5, separation + 1.5, 47001)
    curve = (4 * np.exp(-energy ** 2 / (2 * sigma ** 2))
             + 3 * np.exp(-(energy - separation) ** 2 / (2 * sigma ** 2)))
    peaks = np.where((curve[1:-1] > curve[:-2])
                     & (curve[1:-1] > curve[2:]))[0] + 1
    assert len(peaks) == 2
    return energy[peaks[1]] - energy[peaks[0]], curve[peaks[0]] / curve[peaks[1]]


overlap_results = {width: raw_maxima(width) for width in (1.2, 1.5)}
assert all(result[0] < separation for result in overlap_results.values())

# Axial crystal field with zero orbital trace and given rms strength.
# Level centroids count each state once; in a fixed emission direction
# the intensity-weighted line centroids can shift more.
lz = angular_momentum(3)[2]
axial = lz @ lz - 4 * np.eye(7)
axial /= sqrt(np.trace(axial @ axial) / 7)


def field_effect(strength):
    levels = np.linalg.eigvalsh(
        zeta * ls + strength * np.kron(axial, np.eye(2)))
    change = levels[6:].mean() - levels[:6].mean() - separation
    return change, np.ptp(levels[6:]), np.ptp(levels[:6])


field_rms = 0.05
field_change, spread72, spread52 = field_effect(field_rms)
half_field_change = field_effect(field_rms / 2)[0]
assert abs(field_change / half_field_change - 4) < 0.4

# Two-level estimate of mixing with O 2s, in binding energy; it assumes
# that every 4f state couples equally strongly to its own oxygen state.
binding72, binding_o2s, mixing = 17.0, 23.0, 0.3
binding52 = binding72 + separation


def mixed_binding(binding):
    return np.linalg.eigvalsh([[binding, mixing], [mixing, binding_o2s]])[0]


mixing_change = mixed_binding(binding52) - mixed_binding(binding72) - separation
assert mixing_change < 0

# Cross-section change between the lines; work function neglected.
# The amplitude excess only illustrates the sensitivity of the ratio: for
# hafnium at this photon energy, relativistic 4f functions in a screened
# potential put the ratio a few percent below 4 : 3, not above it.
photon_energy, cross_section_power = 1487.0, 3.0
kinetic72, kinetic52 = photon_energy - binding72, photon_energy - binding52
ratio_kinetic = 4 / 3 * (kinetic72 / kinetic52) ** (-cross_section_power)
amplitude_excess = 0.01
ratio_radial = 4 / 3 * (1 + amplitude_excess) ** 2


# Hydrogen-like Dirac 4f levels against first-order spin-orbit coupling.
# The excess holds for the hydrogen-like ion only; in a screened hafnium
# potential it is several times larger, about 4 to 5 %.
def dirac_splitting(charge):
    def energy(k):
        za = charge * fine_structure
        effective_n = 4 - k + sqrt(k * k - za * za)
        return (1 / sqrt(1 + (za / effective_n) ** 2) - 1) / fine_structure ** 2
    return energy(4) - energy(3)


def hydrogenic_zeta(charge):
    return fine_structure ** 2 * charge ** 4 / (2 * 4 ** 3 * 3 * 3.5 * 4)


assert abs(dirac_splitting(5) / (3.5 * hydrogenic_zeta(5)) - 1) < 1e-3
zeta_hartree = zeta / HARTREE_EV
model_charge = (zeta_hartree / hydrogenic_zeta(1)) ** 0.25
dirac_excess = dirac_splitting(model_charge) / (3.5 * zeta_hartree) - 1
assert 0 < dirac_excess < 0.02

print(f"input doublet separation: {separation:.2f} eV")
print(f"assumed reading uncertainty: {reading_error:.2f} eV")
print(f"l.s for j=5/2 and j=7/2: {ls_values[0]:.3f}, {ls_values[-1]:.3f}")
print(f"number of states, j=5/2 and j=7/2: "
      f"{np.sum(ls_values < 0)}, {np.sum(ls_values > 0)}")
print(f"spin-orbit constant zeta: {zeta:.4f} eV")
print(f"zeta in atomic units: {zeta_hartree:.5f} hartree")
print(f"uncertainty of zeta: {2 * reading_error / 7:.4f} eV")
print(f"B(7/2) relative to weighted centroid: {bare[0]:+.4f} eV")
print(f"B(5/2) relative to weighted centroid: {bare[-1]:+.4f} eV")
print(f"separation from many-electron test: {many_electron_separation:.4f} eV")
print(f"area ratio 7/2 to 5/2, dipole test: {ratio_unresolved:.4f}")
print(f"area fraction of 7/2 line: {100 * np.trace(p72).real / 14:.2f} %")
print(f"area fraction of 5/2 line: {100 * np.trace(p52).real / 14:.2f} %")
print(f"assumed d and g radial amplitudes: {radial_d:.1f}, {radial_g:.1f}")
print(f"circular light, spin-up ratio: {ratio_up:.3f}")
print(f"circular light, spin-down ratio: {ratio_down:.3f}")
for width, (apparent, height_ratio) in overlap_results.items():
    print(f"Gaussian full width at half maximum: {width:.1f} eV")
    print(f"  separation of raw maxima: {apparent:.3f} eV")
    print(f"  zeta from raw maxima: {2 * apparent / 7:.3f} eV")
    print(f"  ratio of raw heights: {height_ratio:.3f}")
print(f"assumed crystal-field rms: {field_rms:.3f} eV")
print(f"crystal-field change of centroid separation: {field_change:+.5f} eV")
print(f"change at half the field: {half_field_change:+.5f} eV")
print(f"crystal-field spread of 7/2 levels: {spread72:.3f} eV")
print(f"crystal-field spread of 5/2 levels: {spread52:.3f} eV")
print(f"rough B of Hf 4f7/2: {binding72:.0f} eV")
print(f"rough B of O 2s: {binding_o2s:.0f} eV")
print(f"assumed 4f-O 2s coupling: {mixing:.1f} eV")
print(f"O 2s mixing change of separation: {mixing_change:+.4f} eV")
print(f"rough photon energy: {photon_energy:.0f} eV")
print(f"kinetic energies 7/2, 5/2: {kinetic72:.1f}, {kinetic52:.1f} eV")
print(f"assumed inverse power of cross section: {cross_section_power:.0f}")
print(f"area ratio with kinetic-energy effect: {ratio_kinetic:.4f}")
print(f"assumed 7/2 radial-amplitude excess: {100 * amplitude_excess:.0f} %")
print(f"area ratio with amplitude excess: {ratio_radial:.4f}")
print(f"hydrogen-like charge giving this zeta: {model_charge:.2f}")
print(f"Dirac excess for this hydrogen-like ion: {100 * dirac_excess:.2f} %")
print("every check passed")
```

Output:

```
input doublet separation: 1.70 eV
assumed reading uncertainty: 0.05 eV
l.s for j=5/2 and j=7/2: -2.000, 1.500
number of states, j=5/2 and j=7/2: 6, 8
spin-orbit constant zeta: 0.4857 eV
zeta in atomic units: 0.01785 hartree
uncertainty of zeta: 0.0143 eV
B(7/2) relative to weighted centroid: -0.7286 eV
B(5/2) relative to weighted centroid: +0.9714 eV
separation from many-electron test: 1.7000 eV
area ratio 7/2 to 5/2, dipole test: 1.3333
area fraction of 7/2 line: 57.14 %
area fraction of 5/2 line: 42.86 %
assumed d and g radial amplitudes: 0.3, 1.0
circular light, spin-up ratio: 3.067
circular light, spin-down ratio: 0.636
Gaussian full width at half maximum: 1.2 eV
  separation of raw maxima: 1.686 eV
  zeta from raw maxima: 0.482 eV
  ratio of raw heights: 1.330
Gaussian full width at half maximum: 1.5 eV
  separation of raw maxima: 1.570 eV
  zeta from raw maxima: 0.448 eV
  ratio of raw heights: 1.306
assumed crystal-field rms: 0.050 eV
crystal-field change of centroid separation: +0.00038 eV
change at half the field: +0.00009 eV
crystal-field spread of 7/2 levels: 0.124 eV
crystal-field spread of 5/2 levels: 0.111 eV
rough B of Hf 4f7/2: 17 eV
rough B of O 2s: 23 eV
assumed 4f-O 2s coupling: 0.3 eV
O 2s mixing change of separation: -0.0059 eV
rough photon energy: 1487 eV
kinetic energies 7/2, 5/2: 1470.0, 1468.3 eV
assumed inverse power of cross section: 3
area ratio with kinetic-energy effect: 1.3287
assumed 7/2 radial-amplitude excess: 1 %
area ratio with amplitude excess: 1.3601
hydrogen-like charge giving this zeta: 36.64
Dirac excess for this hydrogen-like ion: 0.57 %
every check passed
```
